\section*{Extrinsic Dopant Diffusivity from Mobile Pairs in Several Charge States, part 2}

A dilute dopant ion of charge $ze$ ($z=+1$ for a donor, $-1$ for an acceptor) diffuses in a cubic crystal only while paired with a vacancy or self-interstitial. A pair has charge $qe$, diffusivity $d_q$ and $m=z-q$ more electrons than the unpaired ion. The unpaired dopant concentration is $C$, and $S$ is the neutral-defect concentration relative to equilibrium. The Fermi level $E_F$ is uniform, and $\nu=\exp[(E_F-E_i)/kT]$, with $E_i$ the intrinsic level, satisfies $\ln\nu=e\phi/kT$, where $\phi$ is the electrostatic potential. For non-degenerate carriers $\nu=n/n_i$, with $n$ the electron density and $n_i$ its intrinsic value.

By symmetry, the flux is linear in the concentration gradient and in the concentration times $\nabla\ln\nu$, with coefficients that depend on $\nu$. The first derivation added the diffusion and drift fluxes $\mathbf J_q$ of the pairs, with
\begin{equation}
D_m=d_qk_q\quad(q=z-m),\qquad
D_A(\nu)=\sum_mD_m\nu^m ,
\label{eq:DA}
\end{equation}
and found, for $S=1$,
\begin{equation}
\mathbf J=-D_A(\nabla C+zC\nabla\ln\nu),\qquad
D_A=\sum_mD_m\nu^m,\qquad D_m=d_qk_q,
\label{eq:recall}
\end{equation}
with $k_q$ the pair-to-dopant ratio at $\nu=S=1$. Under local neutrality with few pairs, $\mathbf J=-hD_A\nabla C$, $h=1+C/\sqrt{C^2+4n_i^2}$.

The second derivation seeks the same law without a drift law for pairs. It follows one atom in uniform material, with defects at equilibrium. The fractions of time spent unpaired and in each kind of pair are
\begin{equation}
P_s=\frac1Z,\qquad P_q=\frac{k_q\nu^m}{Z},\qquad
Z(\nu)=1+\sum_qk_q\nu^m .
\label{eq:fractions}
\end{equation}

The example is phosphorus, a donor, in initially undoped silicon at 1000 \textdegree C, held for 30 min at surface concentration $C=3\times10^{19}$ cm$^{-3}$. Rough inputs are $n_i=7\times10^{18}$ cm$^{-3}$, $D_0=1\times10^{-14}$, $D_1=6\times10^{-16}$ and $D_2=2\times10^{-16}$ cm$^2$/s. At the surface $n/n_i=4.508$, $h=1.906$ and $hD_A=3.20\times10^{-14}$ cm$^2$/s; $C$ falls to $10^{18}$ cm$^{-3}$ at a depth of 169 nm.

\subsection{Mean square displacement}

Let $x$ be one coordinate of the atom. While it belongs to a pair of charge $q$, describe its motion by steps $+\ell_q$ and $-\ell_q$, each occurring at rate $\Gamma_q$, with $d_q=\Gamma_q\ell_q^2$. These are coarse-grained steps. The separate atomic jumps of a pair can be correlated, and $d_q$ is the diffusivity after those correlations have been included. A step changes $x^2$ by
\begin{equation}
(x\pm\ell_q)^2-x^2=\pm2x\ell_q+\ell_q^2 .
\end{equation}
The term linear in $x$ cancels between the two directions, and the other term contributes twice. Formation, dissociation and electron capture leave $x$ unchanged. Hence
\begin{equation}
\frac{d\langle x^2\rangle}{dt}=\sum_qP_q\,2\Gamma_q\ell_q^2=2\sum_qP_qd_q .
\label{eq:msd}
\end{equation}
A concentration $c$ that obeys $\partial c/\partial t=D\,\partial^2c/\partial x^2$ gives, after two integrations by parts,
\begin{equation}
\frac{d}{dt}\int x^2c\,dx=D\int x^2\frac{\partial^2c}{\partial x^2}dx
=2D\int c\,dx .
\end{equation}
The mean square displacement therefore grows as $2Dt$. Comparison with Eq.~\eqref{eq:msd} identifies the diffusivity of a dopant atom in uniform material, averaged over its paired and unpaired periods:
\begin{equation}
D_{\rm u}=\sum_qP_qd_q=\frac1Z\sum_qd_qk_q\nu^m=\frac{D_A}{Z}.
\label{eq:Du}
\end{equation}
Divided by $Z$, which is close to 1 when pairs are rare, the polynomial is a time average. Raising the Fermi level does not make a given pair move faster; it changes the time the atom spends in each mobile state.

\subsection{The field term from zero flux}

Let $C_T=CZ$ be the total concentration of dopants, paired and unpaired. The symmetry argument at the start applies to this concentration too, so
\begin{equation}
\mathbf J=-D_{\rm u}\nabla C_T-\beta(\nu)\,C_T\nabla\ln\nu .
\label{eq:formtotal}
\end{equation}
The first coefficient is $D_{\rm u}$ because, at uniform $\nu$, independent atoms spread with the diffusivity just found. The unknown is $\beta$.

Place the dopants in a fixed, slowly varying potential $\phi$, maintained by other charges, and wait for complete equilibrium. The Fermi level and the defect chemical potential are then uniform. The unpaired ion has potential energy $ze\phi$, so Boltzmann's law and $\ln\nu=e\phi/kT$ give
\begin{equation}
C\propto e^{-ze\phi/kT}=\nu^{-z},\qquad
C_T=CZ\propto Z\nu^{-z}.
\end{equation}
There is no flux in equilibrium. Setting Eq.~\eqref{eq:formtotal} to zero and dividing by $-C_T$ gives
\begin{equation}
0=D_{\rm u}\nabla(\ln Z-z\ln\nu)+\beta\nabla\ln\nu .
\end{equation}
Since $Z$ depends on position through $\nu$, it follows that
\begin{equation}
\beta=D_{\rm u}\left(z-\frac{d\ln Z}{d\ln\nu}\right).
\label{eq:beta}
\end{equation}
The potential was arbitrary, so this holds at every $\nu$. As a property of the material, $\beta(\nu)$ keeps the same value when the dopants are not in equilibrium, provided the gradients are small enough for the linear law.

The bracket has a direct meaning. From Eq.~\eqref{eq:fractions}, $d\ln Z/d\ln\nu=\sum_qmP_q$, the mean number of extra electrons. The bracket is therefore the mean charge number of the dopant over all its states, including those in which it cannot move. When pairs are rare it is close to $z$.

Return to an arbitrary distribution and insert Eq.~\eqref{eq:beta} into Eq.~\eqref{eq:formtotal}:
\begin{align}
\mathbf J&=-D_{\rm u}C_T\nabla\left(\ln C_T-\ln Z+z\ln\nu\right)\nonumber\\
&=-\frac{D_A}{Z}\,CZ\,\nabla\left(\ln C+z\ln\nu\right)\nonumber\\
&=-D_A\left(\nabla C+zC\nabla\ln\nu\right).
\end{align}
This is Eq.~\eqref{eq:recall}. The factors $Z$ cancel, so the flux law in terms of unpaired dopants does not require pairs to be rare. That assumption enters when $C$ is identified with $C_T$ and when pairs are left out of the neutrality condition.

\subsection{What each derivation assumes}

Both derivations treat dopants as independent, use the same Gibbs statistics for the pairs, and take $d_q$ and $k_q$ as uniform. They differ in what they need beyond this.

The first requires an Einstein relation for each charge state and local equilibrium between states in the presence of gradients. In return it gives the separate fluxes $\mathbf J_q$, and through the factor $S$ it remains usable when defects are out of equilibrium. The second needs no mobility for any pair. It assumes that a local linear flux law exists and that the defect chemical potential is uniform, so it gives no term in $\nabla S$.

They also treat slow dissociation differently. Once the fractions $P_q$ are stationary, Eq.~\eqref{eq:msd} holds however long a pair lives. The mean square displacement alone cannot show whether atoms make many short excursions or a few long ones. The local flux law does depend on this: the profile must vary little over the distance that a pair travels before it dissociates.

This condition was tested by solving for unpaired dopants and three kinds of pair separately, with finite reaction rates and no pairs at the start. In units of $n_i$ and of the sample length, the profile was $0.2+4.8\exp[-(x/0.2)^2]$. All pairs had diffusivity $10^4$, positive donor pairs dissociated at rate $10^9$, and the coefficients were $D_0=1$, $D_1=0.5$, $D_2=0.3$. After a time $10^{-3}$, the total dopant profile differed from the solution of the single equation with $hD_A$ by at most 0.16\% of the latter's peak. An acceptor with $D_{-1}=1$, $D_0=0.5$, $D_1=0.3$ gave 0.18\%. For the donor, omitting $h$ from the single equation raised the difference to 10.5\% of the same peak. Restoring $h$ and lowering the dissociation rate to $10^5$, with the formation rate lowered in proportion, gave 41\%. Only about 1\% of the atoms then form a pair during the run, so the peak hardly moves; the starting profile itself differs from the single-equation solution by 42\%. Counting only the time a pair spends positively charged, its path is then $\sqrt{10^4/10^5}\approx0.3$, already more than the width 0.2 of the profile. The time it spends neutral or negative, when it cannot dissociate, lengthens the path further, and the local law fails.

\subsection{Limits for the phosphorus example}

\paragraph{Defects out of equilibrium.} Pairs carry defects into the crystal and release them there. Suppose that the defects are interstitials, that they return to the surface as free defects, and that there are no sinks in the bulk. Their free flux is $-T_X\nabla S$, where the transport coefficient $T_X$ is taken as constant. In a quasi-steady state the total defect flux vanishes. The pair flux with varying $S$ is $-D_A\nu^{-z}\nabla(SC\nu^z)$, and neutrality gives $zC\nabla\ln\nu=(h-1)\nabla C$, so
\begin{equation}
-T_X\nabla S-D_A\left(hS\nabla C+C\nabla S\right)=0 .
\end{equation}
Collecting the terms in $\nabla S$ gives
\begin{equation}
\frac{d\ln S}{dC}=-\frac{hD_A}{T_X+D_AC}.
\end{equation}
Integration from the surface, where $S=1$ and the concentration is $C_s$, to the undoped interior gives
\begin{equation}
\ln S_{\rm deep}=\int_0^{C_s}\frac{hD_A}{T_X+D_AC}\,dC .
\label{eq:deep}
\end{equation}
Where $S$ is uniform, it multiplies the dopant flux. With the rough value $T_X=4\times10^6$ cm$^{-1}$s$^{-1}$, $S_{\rm deep}=1.17$ for $C_s=3\times10^{19}$ cm$^{-3}$: diffusion in the tail is about 17\% faster than the equilibrium law predicts. For $C_s=10^{20}$ cm$^{-3}$ the estimate is 2.4, and the assumption $S=1$ has failed. These values assign all three terms of $D_A$ to interstitial pairs. The $D_2$ term of phosphorus is often attributed to vacancy pairs; leaving it out gives 1.15 and 1.8. Halving or doubling $T_X$ changes the value at $10^{20}$ cm$^{-3}$ to 3.9 or 1.7.

\paragraph{Degenerate electrons.} The derivations in terms of $\nu$ remain valid, but $n=n_i\nu$ does not. The polynomial must then be evaluated in $\nu$, and the field factor becomes $h=1+z\,d\ln\nu/d\ln C$. With Fermi--Dirac electrons of density-of-states mass $1.08\,m_e$, the example has $\nu=4.66$ instead of 4.51 and $h=1.95$ instead of 1.91. The coefficient $hD_A$ rises by 4.5\%. This assumes a parabolic band with the room-temperature mass; a nonparabolicity of 0.5 eV$^{-1}$ reduces the rise to 3.3\%, and a mass of $1.2\,m_e$ reduces it to 3.8\%. The table shows both effects.

\begin{center}
\begin{tabular}{ccccc}
$C$ (cm$^{-3}$) & $n/n_i$ & $hD_A$ (cm$^2$/s) & $S_{\rm deep}$ & F--D ratio\\
\hline
$10^{18}$ & 1.07 & $1.165\times10^{-14}$ & 1.00 & 1.00\\
$10^{19}$ & 1.94 & $1.89\times10^{-14}$ & 1.04 & 1.01\\
$3\times10^{19}$ & 4.51 & $3.20\times10^{-14}$ & 1.17 & 1.045\\
$10^{20}$ & 14.4 & $1.19\times10^{-13}$ & 2.4 & 1.32
\end{tabular}
\end{center}

The second and third columns use Boltzmann carriers. The fourth treats $C$ as the surface concentration, and the last is the Fermi--Dirac value of $hD_A$ divided by the Boltzmann value. At $10^{20}$ cm$^{-3}$ the Boltzmann value is still 1.46 times the limiting form $2D_2(C/n_i)^2$, while degeneracy already adds 32\% (23\% with the nonparabolic band). In this example the limit is therefore not reached with non-degenerate electrons.

\paragraph{Gap narrowing.} Take a rough narrowing of 0.05 eV, half of it at the conduction band, with the pair levels fixed relative to the original midgap. At given $n$ this multiplies $\nu$ by $\exp[-0.05/(2\times0.1097)]$, where $kT=0.1097$ eV. In the example $D_A$ at given $n$ falls by 12\%. This is larger than the degeneracy correction and has the opposite sign, but it depends on how the narrowing is divided between the bands. A narrowing that grows with $C$ also lowers the field factor, an effect not included in the 12\%.

\paragraph{Pair path and pair fraction.} Let a pair jump a bond length $a=0.235$ nm at total rate $\Gamma$ and dissociate at rate $\Gamma\exp(-E_b/kT)$, where $E_b$ is its binding energy. Its diffusivity is $a^2\Gamma/6$, and its path is the square root of diffusivity times lifetime:
\begin{equation}
\lambda=\frac{a}{\sqrt6}\exp\!\left(\frac{E_b}{2kT}\right).
\end{equation}
For a rough $E_b=1.0$ eV this is 9 nm. The length to compare it with is not the 169 nm depth but the distance over which the profile changes: near $10^{18}$ cm$^{-3}$ the concentration falls by a factor $e$ in about 22 nm. The margin is modest. A path of 9 nm moves the depth from 169 to about 174 nm, and a path of 20 nm moves it to about 188 nm. At lower temperature the exponential makes the path longer. If all pairs have the same diffusivity $d$, Eq.~\eqref{eq:DA} gives the pair-to-dopant ratio $\sum_qk_q\nu^m=D_A/d$. With a rough prefactor of $10^{-3}$ cm$^2$/s in $d$, this ratio at the surface is about $10^{-6}$ for a migration barrier of 1.2 eV and $1.4\times10^{-3}$ for 2.0 eV. In either case pairs can be neglected in the charge balance.

\paragraph{Local neutrality.} The Debye length at the surface concentration is 1.5 nm, about a hundredth of the diffusion depth. Neutrality is therefore a good approximation over most of the layer, though not within a few Debye lengths of an interface.

\subsection{The model beside real phosphorus layers}

The inputs are rough values in the range used for phosphorus in silicon near 1000 \textdegree C, not a fit to a measured profile. A surface concentration of $3\times10^{19}$ cm$^{-3}$ is moderate; heavily doped contacts exceed $10^{20}$ cm$^{-3}$, and 30 min is long beside the rapid anneals used for shallow junctions. Phosphorus in silicon diffuses largely with self-interstitials, and its high-concentration profiles are known for a tail that advances faster than the equilibrium law allows. The assumption broken there is $S=1$. Equation~\eqref{eq:deep} puts the resulting change in tail diffusivity at about 17\% for the example and at a factor of about 2.4 for $10^{20}$ cm$^{-3}$, within its own assumptions. Implantation damage adds further interstitials, and clustering or precipitation removes mobile dopants; neither is included in these numbers. For this example the equilibrium polynomial is a reasonable description at the level of some tens of per cent. At $10^{20}$ cm$^{-3}$ it has to be solved together with the transport of the defects.

\section*{Computed values}
\begin{verbatim}
Count: power for neutral pairs = 0.9999
Count: power for negative pairs = 2.0016
Kinetics mismatch, donor = 0.16 % of peak
Kinetics mismatch, acceptor = 0.18 % of peak
Mismatch without field factor = 10.5 % of peak
Mismatch with slow dissociation = 41.0 % of peak
Temperature = 1000 C; kT = 0.1097 eV
Rough intrinsic density ni = 7.00e+18 cm^-3
Rough coefficient D_0 = 1.00e-14 cm^2/s
Rough coefficient D_1 = 6.00e-16 cm^2/s
Rough coefficient D_2 = 2.00e-16 cm^2/s
Surface concentration = 3.00e+19 cm^-3
Anneal time = 30 min
C/ni = 4.286; n/ni = 4.508
Contribution of power 0 = 1.000e-14 cm^2/s
Contribution of power 1 = 2.705e-15 cm^2/s
Contribution of power 2 = 4.064e-15 cm^2/s
Intrinsic diffusivity = 1.080e-14 cm^2/s
D_A at surface = 1.677e-14 cm^2/s
Field factor h = 1.906
h D_A at surface = 3.196e-14 cm^2/s
Depth criterion = 1.0e+18 cm^-3
Depth, full model = 168.6 nm
Depth, intrinsic diffusivity = 132.7 nm
Depth, analytic intrinsic case = 132.7 nm
Table: C [cm^-3], n/ni, D_A [cm^2/s], h, h D_A [cm^2/s]
1e+18  1.074  1.088e-14  1.071  1.165e-14
1e+19  1.943  1.192e-14  1.581  1.885e-14
3e+19  4.508  1.677e-14  1.906  3.196e-14
1e+20  14.355  5.983e-14  1.990  1.191e-13
Rough interstitial transport = 4.0e+06 cm^-1 s^-1
Limits: C [cm^-3], deep S, degenerate/Boltzmann h D_A
1e+18  1.003  1.000
1e+19  1.038  1.009
3e+19  1.167  1.045
1e+20  2.395  1.318
Electron mass = 1.08 m_e; Nc = 2.462e+20 cm^-3
Degenerate surface: nu = 4.661; h = 1.948
Degenerate surface h D_A = 3.339e-14 cm^2/s
Rough gap narrowing = 0.050 eV
D_A ratio with gap narrowing = 0.878
Rough pair prefactor = 1.0e-03 cm^2/s
Pair/dopant ratio, 1.2 eV barrier = 9.43e-07
Pair/dopant ratio, 2.0 eV barrier = 1.39e-03
Rough binding = 1.0 eV; bond = 0.235 nm
Estimated pair path = 9.1 nm
Relative permittivity = 11.7; Debye = 1.46 nm
\end{verbatim}
